**Hybridisation defect and bond-strength gain for unequal s and p orbitals**

An s orbital and a p orbital along the bond meet a σ ligand with strengths $V_s$ and $V_p$, measured by amplitude at the bond distance or by overlap. The strongest single hybrid has p:s coefficient ratio $V_p/V_s$, and four such tetrahedral hybrids overlap mutually by $D=(V_s^2-V_p^2/3)/(V_s^2+V_p^2)$. The program asserts the optimum and the mutual overlaps on computed phosphorus orbitals, and finds the best orthonormal set by a numerical search over rotations. It also diagonalises a four-bond model and asserts that orthogonal bond orbitals can have non-orthogonal atomic parts. For phosphorus at 2.7 bohr, the output gives $D=-0.071$ by amplitude and $D=+0.227$ by overlap with a hydrogen 1s function. In a model scan that contracts only the s orbital, the gain over a pure p bond falls by both measures. The size of the defect grows by the amplitude measure and shrinks by the overlap measure.

## Program and output

```python
"""Hybridisation defect of s-p hybrids.

Result under test: an atom meets a sigma ligand with strength Vs through its
s orbital and Vp through a p orbital along the bond. The strongest hybrid
h = s cos(a) + p sin(a) has tan(a) = Vp/Vs and strength sqrt(Vs^2 + Vp^2).
Four such tetrahedral hybrids overlap by (Vs^2 - Vp^2/3)/(Vs^2 + Vp^2).
Orthogonal hybrids reach only (Vs + sqrt(3) Vp)/2 per bond. The gain over
a pure p bond, as a fraction of Vp, falls when Vs/Vp falls.
Strength means either amplitude at the bond distance or overlap with a ligand.
Lengths are in bohr; model energies are in eV.
"""
import math
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import gto, scf

ROOT3 = math.sqrt(3.0)
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / ROOT3


def free_strength(vs, vp):
    return math.hypot(vs, vp)


def orthogonal_strength(vs, vp):
    return (vs + ROOT3 * vp) / 2


def hybrid_overlap(lam2, cos_theta):
    return (1 + lam2 * cos_theta) / (1 + lam2)


def measures(vs, vp):
    """lambda^2, tetrahedral overlap, free gain in %, orthogonal gain in %."""
    lam2 = (vp / vs) ** 2
    return (lam2, hybrid_overlap(lam2, -1 / 3),
            100 * (free_strength(vs, vp) / vp - 1),
            100 * (orthogonal_strength(vs, vp) / vp - 1))


def radial_grid(d):
    x, w = np.polynomial.legendre.leggauss(60)
    edges = [0.0, d / 8, d / 2, d, 2 * d, 4 * d, 35.0]
    r = [(b - a) / 2 * x + (a + b) / 2 for a, b in zip(edges, edges[1:])]
    wt = [(b - a) / 2 * w for a, b in zip(edges, edges[1:])]
    return np.concatenate(r), np.concatenate(wt)


def ligand_overlap(radial, l, ligand, d):
    """Overlap of R(r) Y_l0 with a spherical ligand function at distance d."""
    r, w = radial_grid(d)
    x, wx = np.polynomial.legendre.leggauss(50)
    low, high = np.abs(r - d), r + d
    half = (high - low) / 2
    dist = half[:, None] * x + ((high + low) / 2)[:, None]
    u = (r[:, None] ** 2 + d**2 - dist**2) / (2 * r[:, None] * d)
    angular = 1.0 if l == 0 else u
    inner = half * ((ligand(dist) * angular * dist) @ wx) / (r * d)
    factor = 2 * math.pi * math.sqrt((2 * l + 1) / (4 * math.pi))
    return factor * np.sum(w * r**2 * radial(r) * inner)


def slater(n, zeta):
    norm = (2 * zeta) ** (n + 0.5) / math.sqrt(math.factorial(2 * n))
    return lambda r: norm * r ** (n - 1) * np.exp(-zeta * r)


def mean_radius(radial, d):
    r, w = radial_grid(d)
    return np.sum(w * r**3 * radial(r) ** 2)


def hydrogen_1s(dist):
    return np.exp(-dist) / math.sqrt(math.pi)


def coupling_matrix(vs, vp):
    return np.vstack([vs * np.ones(4), vp * TETRA.T])


# Quadrature against the closed overlap of two hydrogen 1s functions.
d = 2.7
closed = math.exp(-d) * (1 + d + d**2 / 3)
assert abs(ligand_overlap(slater(1, 1.0), 0, hydrogen_1s, d) - closed) < 1e-8

# Phosphorus atom, quartet, restricted open-shell Hartree-Fock.
atom = gto.M(atom="P 0 0 0", basis="cc-pvqz", spin=3, unit="Bohr", verbose=0)
mf = scf.ROHF(atom)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
energies = np.asarray(mf.mo_energy)
closed_shell = np.where(mf.mo_occ == 2)[0]
c_s = mf.mo_coeff[:, closed_shell[np.argmax(energies[closed_shell])]].copy()
c_open = mf.mo_coeff[:, mf.mo_occ == 1]
ao_overlap = atom.intor("int1e_ovlp")


def ao_values(points):
    return atom.eval_gto("GTOval_sph", np.atleast_2d(points))


def p_along(direction):
    """3p orbital whose positive lobe points along a unit vector."""
    v = (ao_values(d * np.asarray(direction)) @ c_open)[0]
    return c_open @ (v / np.linalg.norm(v))


z_axis = np.array([0.0, 0.0, 1.0])
if (ao_values(d * z_axis) @ c_s)[0] < 0:
    c_s *= -1
c_pz = p_along(z_axis)


def radial_s(r):
    return math.sqrt(4 * math.pi) * (ao_values(np.outer(r, z_axis)) @ c_s)


def radial_p(r):
    return math.sqrt(4 * math.pi / 3) * (ao_values(np.outer(r, z_axis)) @ c_pz)


r, w = radial_grid(d)
for radial in (radial_s, radial_p):
    assert abs(np.sum(w * r**2 * radial(r) ** 2) - 1) < 1e-5
rs_mean, rp_mean = mean_radius(radial_s, d), mean_radius(radial_p, d)
assert rs_mean < rp_mean < d

# Atomic overlaps with a Gaussian ligand: quadrature against analytic integrals.
exponent = 0.3
ghost = gto.M(atom=[["H", (0, 0, d)]], basis={"H": [[0, [exponent, 1.0]]]},
              spin=1, unit="Bohr", verbose=0)
cross = gto.intor_cross("int1e_ovlp", atom, ghost)[:, 0]


def gaussian(dist):
    return (2 * exponent / math.pi) ** 0.75 * np.exp(-exponent * dist**2)


assert abs(ligand_overlap(radial_s, 0, gaussian, d) - c_s @ cross) < 1e-5
assert abs(ligand_overlap(radial_p, 1, gaussian, d) - c_pz @ cross) < 1e-5

# Best hybrid by numerical search on the real orbitals, then mutual overlaps.
amp_s, amp_p = radial_s(np.array([d]))[0], radial_p(np.array([d]))[0]
n0 = TETRA[0]
ao_at_ligand = ao_values(d * n0)[0]
p0 = p_along(n0)
search = minimize_scalar(
    lambda a: -ao_at_ligand @ (math.cos(a) * c_s + math.sin(a) * p0),
    bounds=(0, math.pi / 2), method="bounded", options={"xatol": 1e-10})
best_angle = search.x
assert abs(math.tan(best_angle) - ROOT3 * amp_p / amp_s) < 1e-4
assert abs(-search.fun * math.sqrt(4 * math.pi)
           - free_strength(amp_s, ROOT3 * amp_p)) < 1e-5
side = np.array([1.0, -1.0, 0.0]) / math.sqrt(2)
for cos_theta in (-1.0, -0.5, -1 / 3, 0.0):
    n1 = cos_theta * n0 + math.sqrt(1 - cos_theta**2) * side
    h0 = math.cos(best_angle) * c_s + math.sin(best_angle) * p0
    h1 = math.cos(best_angle) * c_s + math.sin(best_angle) * p_along(n1)
    expected = hybrid_overlap(3 * (amp_p / amp_s) ** 2, cos_theta)
    assert abs(h0 @ ao_overlap @ h1 - expected) < 1e-4

# Best orthonormal set of four hybrids by unconstrained search over rotations.
upper = np.triu_indices(4, 1)


def best_orthonormal(vs, vp):
    m = coupling_matrix(vs, vp)
    rng = np.random.default_rng(4)
    best = -np.inf
    for sign in (1, -1):
        start = np.diag([sign, 1, 1, 1])

        def negative_total(x):
            k = np.zeros((4, 4))
            k[upper] = x
            return -np.trace((start @ expm(k - k.T)).T @ m)

        for _ in range(3):
            best = max(best, -minimize(negative_total, rng.normal(size=6)).fun)
    return best / 4


for vs, vp in ((1.0, ROOT3), (0.3, 1.0), (1.2, 1.0)):
    found = best_orthonormal(vs, vp)
    assert abs(found - orthogonal_strength(vs, vp)) < 1e-6
    angle = math.atan2(vp, vs)
    assert abs(found / free_strength(vs, vp)
               - math.cos(angle - math.pi / 3)) < 1e-6
break_even = brentq(lambda x: np.linalg.svd(
    coupling_matrix(x, 1.0), compute_uv=False).sum() / 4 - 1, 0.01, 1.0)
assert abs(break_even - (2 - ROOT3)) < 1e-9

# One-electron model of four bonds; the ligand level is zero.
beta_s, beta_p = 3.0, 4.0


def four_bonds(level_s, level_p):
    h = np.diag([level_s, level_p, level_p, level_p, 0, 0, 0, 0]).astype(float)
    h[:4, 4:] = -coupling_matrix(beta_s, beta_p)
    h[4:, :4] = h[:4, 4:].T
    e, c = np.linalg.eigh(h)
    projected = c[:, :4] @ c[4:, :4].T
    val, vec = np.linalg.eigh(projected.T @ projected)
    return 2 * e[:4].sum(), projected @ (vec / np.sqrt(val)) @ vec.T


energy_equal, bonds_equal = four_bonds(0, 0)
assert abs(energy_equal + 8 * orthogonal_strength(beta_s, beta_p)) < 1e-9
assert abs(bonds_equal[:4, 0] @ bonds_equal[:4, 1]) < 1e-9
level_s, level_p = -6.0, 0.0
_, bonds = four_bonds(level_s, level_p)
assert np.allclose(bonds.T @ bonds, np.eye(4), atol=1e-9)


def atomic_weight(level, b):
    return 0.5 * (1 - level / math.sqrt(level**2 + 4 * b**2))


weight_s = atomic_weight(level_s, 2 * beta_s)
weight_p = atomic_weight(level_p, 2 * beta_p / ROOT3)
bond_lam2 = np.sum(bonds[1:4, 0] ** 2) / bonds[0, 0] ** 2
assert abs(bond_lam2 - 3 * weight_p / weight_s) < 1e-9
atom_part = bonds[:4, 0] @ bonds[:4, 1]
ligand_part = bonds[4:, 0] @ bonds[4:, 1]
bond_defect = atom_part / (bonds[:4, 0] @ bonds[:4, 0])
assert abs(bond_defect
           - (weight_s - weight_p) / (weight_s + 3 * weight_p)) < 1e-9

# A Slater amplitude at d is stationary in its exponent when <r> equals d.
peak = minimize_scalar(lambda z: -slater(3, z)(d), bounds=(0.5, 3),
                       method="bounded", options={"xatol": 1e-10})
assert abs(mean_radius(slater(3, peak.x), d) - d) < 1e-5

# Contract the model s orbital while the p orbital stays fixed.
zeta_p = 1.5
model_p = slater(3, zeta_p)
overlap_p = ligand_overlap(model_p, 1, hydrogen_1s, d)
scan = []
for zeta_s in (1.5, 1.7, 1.9, 2.1):
    model_s = slater(3, zeta_s)
    q = model_p(d) / model_s(d)
    overlap_s = ligand_overlap(model_s, 0, hydrogen_1s, d)
    scan.append((zeta_s, mean_radius(model_s, d), q, measures(1, ROOT3 * q),
                 overlap_s / overlap_p, measures(overlap_s, overlap_p)))
assert abs(scan[0][3][1]) < 1e-12
for before, after in zip(scan, scan[1:]):
    assert after[2] > before[2] and after[3][1] < before[3][1]
    for column in (3, 5):
        assert after[column][2] < before[column][2]
        assert after[column][3] < before[column][3]

print("P atom: ROHF/cc-pVQZ, quartet")
print(f"total energy = {mf.e_tot:.5f} hartree")
print(f"<r> 3s = {rs_mean:.4f} bohr, <r> 3p = {rp_mean:.4f} bohr")
print(f"chosen distance d = {d:.1f} bohr")
print(f"R_s(d) = {amp_s:.5f}, R_p(d) = {amp_p:.5f} bohr^-3/2")
print(f"q = R_p/R_s = {amp_p / amp_s:.4f}")
print(f"best angle alpha (amplitude) = {math.degrees(best_angle):.2f} deg")
over_s = ligand_overlap(radial_s, 0, hydrogen_1s, d)
over_p = ligand_overlap(radial_p, 1, hydrogen_1s, d)
print(f"overlap with H 1s: S_s = {over_s:.4f}, S_p = {over_p:.4f}")
for name, vs, vp in (("amplitude", amp_s, ROOT3 * amp_p),
                     ("overlap", over_s, over_p)):
    lam2, defect, gain, gain_o = measures(vs, vp)
    print(f"P, {name} measure: sigma = {vs / vp:.4f}")
    print(f"  lambda^2 = {lam2:.4f}, D = {defect:.4f}")
    print(f"  gain: free {gain:.2f} %, orthogonal {gain_o:.2f} %")
    print(f"  orthogonal/free strength = "
          f"{orthogonal_strength(vs, vp) / free_strength(vs, vp):.5f}")
print("P, other distances (d in bohr; q; D amplitude; D overlap)")
for other in (2.4, 3.0):
    point = np.array([other])
    ratio = radial_p(point)[0] / radial_s(point)[0]
    d_over = measures(ligand_overlap(radial_s, 0, hydrogen_1s, other),
                      ligand_overlap(radial_p, 1, hydrogen_1s, other))[1]
    print(f"  {other:.1f}  {ratio:.4f}  "
          f"{measures(1, ROOT3 * ratio)[1]:.4f}  {d_over:.4f}")
print("Equal radial functions, amplitude measure: hybrid overlap")
print(f"  linear {hybrid_overlap(3, -1):.4f}, "
      f"trigonal {hybrid_overlap(3, -0.5):.4f}, "
      f"tetrahedral {abs(hybrid_overlap(3, -1 / 3)):.4f}")
print(f"orthogonal gain vanishes at sigma = {break_even:.5f}")
print(f"Slater scan: n = 3, zeta_p = {zeta_p:.1f} bohr^-1, d = {d:.1f} bohr")
print(f"  <r>_p = {mean_radius(model_p, d):.4f} bohr")
print("amplitude: zeta_s, <r>_s/bohr, q, lambda^2, D, free %, orth %")
for z, radius, q, m, _, _ in scan:
    print(f"  {z:.1f} {radius:.4f} {q:.4f} {m[0]:.3f} {abs(m[1]) * np.sign(round(m[1], 8)) + 0.0:.4f} "
          f"{m[2]:.2f} {m[3]:.2f}")
print("overlap: zeta_s, sigma, lambda^2, D, free %, orth %")
for z, _, _, _, sigma, m in scan:
    print(f"  {z:.1f} {sigma:.4f} {m[0]:.3f} {m[1]:.4f} "
          f"{m[2]:.2f} {m[3]:.2f}")
print(f"Four-bond model: beta_s = {beta_s:.1f}, beta_p = {beta_p:.1f} eV")
print(f"  equal levels: energy = {energy_equal:.4f} eV")
print(f"  sum of free optima = {-8 * free_strength(beta_s, beta_p):.4f} eV")
print(f"  levels now: s {level_s:.1f}, p {level_p:.1f}, ligand 0.0 eV")
print(f"  atomic weights: w_s = {weight_s:.4f}, w_p = {weight_p:.4f}")
print(f"  lambda^2 = {bond_lam2:.4f}, hybrid overlap = {bond_defect:.4f}")
print(f"  atom part {atom_part:.5f}, ligand part {ligand_part:.5f}")
print("OK")
```

Output:

```
P atom: ROHF/cc-pVQZ, quartet
total energy = -340.71833 hartree
<r> 3s = 1.9326 bohr, <r> 3p = 2.3219 bohr
chosen distance d = 2.7 bohr
R_s(d) = 0.17828, R_p(d) = 0.20787 bohr^-3/2
q = R_p/R_s = 1.1660
best angle alpha (amplitude) = 63.66 deg
overlap with H 1s: S_s = 0.4564, S_p = 0.5357
P, amplitude measure: sigma = 0.4952
  lambda^2 = 4.0784, D = -0.0708
  gain: free 11.59 %, orthogonal 11.36 %
  orthogonal/free strength = 0.99796
P, overlap measure: sigma = 0.8519
  lambda^2 = 1.3778, D = 0.2274
  gain: free 31.37 %, orthogonal 29.20 %
  orthogonal/free strength = 0.98348
P, other distances (d in bohr; q; D amplitude; D overlap)
  2.4  1.0738  -0.0343  0.2841
  3.0  1.2676  -0.1043  0.1777
Equal radial functions, amplitude measure: hybrid overlap
  linear -0.5000, trigonal -0.1250, tetrahedral 0.0000
orthogonal gain vanishes at sigma = 0.26795
Slater scan: n = 3, zeta_p = 1.5 bohr^-1, d = 2.7 bohr
  <r>_p = 2.3333 bohr
amplitude: zeta_s, <r>_s/bohr, q, lambda^2, D, free %, orth %
  1.5 2.3333 1.0000 3.000 0.0000 15.47 15.47
  1.7 2.0588 1.1073 3.678 -0.0483 12.78 12.67
  1.9 1.8421 1.2874 4.972 -0.1101 9.60 9.03
  2.1 1.6667 1.5564 7.267 -0.1720 6.66 5.15
overlap: zeta_s, sigma, lambda^2, D, free %, orth %
  1.5 0.9592 1.087 0.3056 38.56 34.56
  1.7 0.8994 1.236 0.2629 34.50 31.57
  1.9 0.8304 1.450 0.2109 29.99 28.12
  2.1 0.7599 1.732 0.1547 25.59 24.60
Four-bond model: beta_s = 3.0, beta_p = 4.0 eV
  equal levels: energy = -39.7128 eV
  sum of free optima = -40.0000 eV
  levels now: s -6.0, p 0.0, ligand 0.0 eV
  atomic weights: w_s = 0.7236, w_p = 0.5000
  lambda^2 = 2.0729, hybrid overlap = 0.1006
  atom part 0.05590, ligand part -0.05590
OK
```
